**Finite-temperature internal photoemission at threshold**

The program tests the yield per absorbed photon, $Y=(kT)^2F(x)/(4Bh\nu)$, where $x=(h\nu-\phi)/kT$, $B=E_F+\phi$, $\phi$ is the barrier measured from the Fermi level and $E_F$ is the Fermi energy. At threshold $F(0)=\pi^2/12$. It asserts that the Fowler function $F$, computed from its defining integral, agrees with its series, its reflection identity and a closed form. It also asserts the escape cone by counting directions, the arriving flux by integration in momentum space, and the threshold yield, its first correction and its temperature exponents by quadrature with full Fermi factors. For rough gold-on-silicon values at 300 K, the output shows a threshold yield of $2.73\times10^{-5}$, with the full integral 0.7% lower. Further estimates show that reflection at an ideal sharp step, with equal masses and no field or image force, reduces the yield to 0.21 of this value and moves the low-temperature exponent from 2 to 5/2. Barrier drift, image-force lowering, silicon's valleys and inelastic loss are sized as well. The printed tunnelling factor is for a parabolic barrier top without interface reflection. It does not apply to this contact, because the parabola's $\hbar\omega$ of 27 meV exceeds the 19 meV lowering.

## Numerical check

```python
"""Internal photoemission from a metal over a Schottky barrier at finite T.

Result under test: the yield per absorbed photon is
    Y = (kT)^2 F(x) / (4 B hv),   x = (hv - phi)/kT,   B = E_F + phi,
    F(x) = integral_0^inf ln(1 + exp(x - y)) dy,   F(0) = pi^2/12,
so that at threshold (hv = phi) Y = pi^2 (kT)^2 / (48 B phi).
phi: barrier from the Fermi level; E_F: Fermi energy from the band bottom;
hv: photon energy. Energies are in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit, spence, zeta

K_B = const.k / const.e
HC_EV_NM = const.h * const.c / const.e * 1e9

# Rough typical values for gold on n-type silicon
PHI, E_F, T0 = 0.80, 5.5, 300.0
B = E_F + PHI
KT0 = K_B * T0
ETA2 = np.pi**2 / 12
ETA3 = 0.75 * zeta(3)


def integrate(func, low, high, points=None):
    return quad(func, low, high, points=points, epsabs=0,
                epsrel=1e-10, limit=400)[0]


def fowler_definition(x):
    top = max(x, 0.0) + 45.0
    return integrate(lambda y: np.logaddexp(0.0, x - y), 0.0, top)


def fowler(x):
    """Closed form -Li2(-exp(x)) through the Spence function."""
    return -spence(1.0 + np.exp(x))


def yield_law(hv, temp, phi=PHI):
    kt = K_B * temp
    return kt**2 * fowler((hv - phi) / kt) / (4 * (E_F + phi) * hv)


def yield_zero_temp(hv):
    return max(hv - PHI, 0.0)**2 / (8 * B * hv)


def absorption_integral(hv, kt):
    """All excitations; energy e of the final state from the Fermi level."""
    return integrate(lambda e: expit(-(e - hv) / kt) * expit(e / kt),
                     -45 * kt, hv + 45 * kt, points=[0.0, hv])


def escape_probability(excess, mass_ratio=1.0):
    return 0.5 * (1 - np.sqrt(1 - mass_ratio * excess / (B + excess)))


def yield_full(hv, temp):
    """Full Fermi factors and exact escape cone, by quadrature."""
    kt = K_B * temp

    def emitted(excess):
        energy = B + excess
        cone = 0.5 * excess / energy / (1 + np.sqrt(B / energy))
        filled = expit(-(excess + PHI - hv) / kt)
        empty = expit((excess + PHI) / kt)
        return filled * empty * cone

    top = max(hv - PHI, 0.0) + 45 * kt
    return integrate(emitted, 0.0, top) / absorption_integral(hv, kt)


def local_exponent(func, temp):
    """d ln(func) / d ln(T) by a central difference."""
    step = 1.01
    return np.log(func(temp * step) / func(temp / step)) / (2 * np.log(step))


# --- Fowler function: definition against series, reflection, closed form
assert abs(fowler_definition(0.0) - np.pi**2 / 12) < 1e-9
n = np.arange(1, 100001)
alternating_sum = np.sum((-1.0)**(n + 1) / n**2)
assert abs(alternating_sum - np.pi**2 / 12) < 1e-9
for x in (0.7, 2.0, 5.0):
    m = np.arange(1, 200)
    tail = np.sum((-1.0)**(m + 1) * np.exp(-m * x) / m**2)
    assert abs(fowler_definition(-x) - tail) < 1e-8
    assert abs(fowler_definition(x) - (np.pi**2/6 + x**2/2 - tail)) < 1e-7
    assert abs(fowler_definition(x) - fowler(x)) < 1e-7

# --- Number of excitations, at a photon energy where blocking matters
for ratio in (2.0, 10.0):
    exact = ratio * KT0 / (1 - np.exp(-ratio))
    assert abs(absorption_integral(ratio * KT0, KT0) / exact - 1) < 1e-8

# --- Escape cone: count directions whose normal energy in the
#     semiconductor is positive, for equal and for unequal masses
cells = 2000000
cos_theta = -1 + (np.arange(cells) + 0.5) * 2 / cells
for mass_ratio in (1.0, 0.19):
    excess = 0.3
    transverse = (B + excess) * (1 - cos_theta**2) / mass_ratio
    escapes = (cos_theta > 0) & (excess - transverse > 0)
    assert abs(escapes.mean() - escape_probability(excess, mass_ratio)) < 2e-6

# --- Arriving flux from momentum space, atomic units (hbar = m = 1)
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
kt_au, ef_au, x_flux = KT0 / hartree_ev, E_F / hartree_ev, 1.5
w_min = ef_au - x_flux * kt_au
nodes, weights = np.polynomial.legendre.leggauss(300)
kz_lo, kz_hi = np.sqrt(2 * w_min), np.sqrt(2 * (w_min + 45 * kt_au))
kt_hi = np.sqrt(90 * kt_au)
kz = kz_lo + (kz_hi - kz_lo) * (nodes + 1) / 2
kpar = kt_hi * (nodes + 1) / 2
occupied = expit(-((kz[:, None]**2 + kpar[None, :]**2) / 2 - ef_au) / kt_au)
flux = 2 / (2 * np.pi)**3 * 2 * np.pi * np.einsum(
    "i,j,ij->", weights * kz * (kz_hi - kz_lo) / 2,
    weights * kpar * kt_hi / 2, occupied)
assert abs(flux / (kt_au**2 * fowler(x_flux) / (2 * np.pi**2)) - 1) < 1e-7

# --- Yield at threshold: leading law, first correction, exponent
small = KT0 / B
correction = 1.5 * ETA3 / ETA2 * small
y_law = np.pi**2 * KT0**2 / (48 * B * PHI)
y_full = yield_full(PHI, T0)
assert abs(y_full / y_law - (1 - correction)) < 6 * small**2
slope_threshold = local_exponent(lambda t: yield_full(PHI, t), T0)
assert abs(slope_threshold - (2 - correction)) < 3e-4

# --- Exponent away from threshold: 2 - x F'(x)/F(x)
slopes = {}
for offset in (-0.1, 0.1):
    x = offset / KT0
    predicted = 2 - x * np.log1p(np.exp(x)) / fowler(x)
    slopes[offset] = local_exponent(lambda t: yield_full(PHI + offset, t), T0)
    assert abs(slopes[offset] - predicted) < 0.02

# --- Zero-temperature limit above threshold
assert abs(yield_full(0.95, 5.0) / yield_zero_temp(0.95) - 1) < 0.03


# --- Neglected: quantum reflection at a sharp step of height B
def step_factor(temp):
    kt = K_B * temp

    def integrand(s):
        w = kt * s * s
        trans = 4 * np.sqrt(w * (B + w)) / (np.sqrt(w) + np.sqrt(B + w))**2
        return trans * np.log1p(np.exp(-s * s)) * 2 * s

    return integrate(integrand, 0.0, 6.5) / ETA2


step_reduction = step_factor(T0)
step_exponent = local_exponent(lambda t: t**2 * step_factor(t), T0)
cold_exponent = local_exponent(lambda t: t**2 * step_factor(t), 0.3)
assert abs(cold_exponent - 2.5) < 0.01

# --- Neglected: silicon valleys on a (100) face, no umklapp
M_T, M_L, A_SI_NM, VALLEY = 0.19, 0.92, 0.543, 0.85


def sphere_radius(energy):
    return np.sqrt(2 * const.m_e * energy * const.e) / const.hbar * 1e-9


k_valley = VALLEY * 2 * np.pi / A_SI_NM
cos_valley = np.sqrt(1 - (k_valley / sphere_radius(B))**2)
side_valley = np.sqrt(M_T * M_L) / cos_valley
all_valleys = M_T + 4 * side_valley
# count directions that enter one side valley
excess = 0.005
k_len = sphere_radius(B + excess)
c_lo, c_hi, a_hi = 0.55, 0.73, 0.05
c_grid = c_lo + (np.arange(2000) + 0.5) * (c_hi - c_lo) / 2000
a_grid = -a_hi + (np.arange(1000) + 0.5) * 2 * a_hi / 1000
k_side = k_len * np.sqrt(1 - c_grid**2)[:, None]
qx = k_side * np.cos(a_grid) - k_valley
qy = k_side * np.sin(a_grid)
inv_mass_ev = (const.hbar * 1e9)**2 / (2 * const.m_e * const.e)
inside = inv_mass_ev * (qx**2 / M_L + qy**2 / M_T) < excess
counted = inside.mean() * (c_hi - c_lo) * 2 * a_hi / (4 * np.pi)
assert abs(counted / (side_valley * excess / (4 * B)) - 1) < 0.01

# --- Neglected: image force; tunnelling for a parabolic top only, which
#     does not describe this barrier (hbar*omega exceeds the lowering)
FIELD_MV_CM, EPS_R = 0.03, 11.7
field = FIELD_MV_CM * 1e8
eps = EPS_R * const.epsilon_0
lowering = np.sqrt(const.e * field / (4 * np.pi * eps))
x_top = np.sqrt(const.e / (16 * np.pi * eps * field))
distance = np.linspace(0.2, 5, 200001) * x_top
profile = -const.e / (16 * np.pi * eps * distance) - field * distance
assert abs(-profile.max() / lowering - 1) < 1e-6
lowering_gain = fowler(lowering / KT0) / fowler(0.0)
omega = np.sqrt(2 * const.e * field / (M_T * const.m_e * x_top))
tunnel_scale = const.hbar * omega / const.e / (2 * np.pi)
ratio = tunnel_scale / KT0
tunnel_gain = integrate(
    lambda u: np.logaddexp(0.0, -u) * expit(u / ratio),
    -40 * ratio, 45.0, points=[0.0, 1.0]) / ETA2
assert abs(tunnel_gain - (1 + ratio**2)) < 1e-3

# --- Neglected: barrier drift at fixed wavelength
DRIFT, T_HOT = -0.25e-3, 350.0
drift_ratio = (yield_law(PHI, T_HOT, PHI + DRIFT * (T_HOT - T0))
               / yield_law(PHI, T0))

# --- Neglected: inelastic loss, one pass along the normal, uniform
#     absorption in the film, no return from the back face
FILM_NM, PATH_NM = 20.0, 40.0
transport = PATH_NM / FILM_NM * (1 - np.exp(-FILM_NM / PATH_NM))
mean_excess = 2 * ETA3 / ETA2 * KT0
cone_angle = np.degrees(np.arcsin(np.sqrt(mean_excess / (B + mean_excess))))

# --- Neglected: free-electron densities of initial and final states
dos_mean = integrate(lambda e: np.sqrt(e * (e + PHI)), E_F - PHI, E_F) / PHI
dos_gain = np.sqrt(E_F * B) / dos_mean

# --- Dark thermionic current, free-electron Richardson constant
AREA_UM2, POWER_MW = 10.0, 0.1
richardson = 4 * np.pi * const.m_e * const.e * const.k**2 / const.h**3
dark_density = richardson * T0**2 * np.exp(-PHI / KT0)
dark_current = dark_density * AREA_UM2 * 1e-12
photo_current = y_law / PHI * POWER_MW * 1e-3

print("INPUTS (rough typical values, gold on n-type silicon)")
print(f"barrier phi = {PHI:.2f} eV, Fermi energy = {E_F:.1f} eV")
print(f"B = E_F + phi = {B:.2f} eV, T = {T0:.0f} K, kT = {KT0*1e3:.2f} meV")
print(f"threshold wavelength = {HC_EV_NM/PHI:.1f} nm")
print("FOWLER FUNCTION")
print(f"F(0) by quadrature = {fowler_definition(0.0):.8f}")
print(f"pi^2/12            = {np.pi**2/12:.8f}")
print(f"alternating sum, {len(n)} terms = {alternating_sum:.8f}")
print("THRESHOLD YIELD PER ABSORBED PHOTON")
print(f"leading law  = {y_law:.4e}")
print(f"full integral = {y_full:.4e}")
print(f"first correction, predicted = {-100*correction:.3f} %")
print(f"difference full - law       = {100*(y_full/y_law-1):.3f} %")
print(f"responsivity (law) = {y_law/PHI*1e6:.2f} uA per absorbed W")
print(f"equivalent T=0 excess pi kT/sqrt6 = "
      f"{np.pi*KT0/np.sqrt(6)*1e3:.2f} meV")
print("AT THRESHOLD: T (K), law, full integral, law/T^2 (1/K^2)")
for temp in (200.0, 250.0, 300.0, 350.0):
    law = yield_law(PHI, temp)
    print(f"{temp:.0f}  {law:.4e}  {yield_full(PHI, temp):.4e}  "
          f"{law/temp**2:.4e}")
print("EXPONENT d lnY/d lnT AT 300 K (full integral)")
print(f"at threshold = {slope_threshold:.4f}")
print(f"0.1 eV below = {slopes[-0.1]:.3f}, 0.1 eV above = {slopes[0.1]:.3f}")
print("SPECTRUM 300 K: nm, hv (eV), x, F, Y law, Y full, Y at T=0")
for wavelength in (1310.0, 1450.0, 1550.0, 1650.0):
    hv = HC_EV_NM / wavelength
    x = (hv - PHI) / KT0
    print(f"{wavelength:.0f} {hv:.4f} {x:.3f} {fowler(x):.4f} "
          f"{yield_law(hv, T0):.3e} {yield_full(hv, T0):.3e} "
          f"{yield_zero_temp(hv):.3e}")
print("NEGLECTED EFFECTS AT THRESHOLD, 300 K (factors on the yield)")
print(f"sharp-step reflection: factor {step_reduction:.3f}")
print(f"  exponent of T: {step_exponent:.3f} at 300 K, "
      f"{cold_exponent:.3f} at 0.3 K")
print(f"Si masses {M_T}, {M_L}; valley at {VALLEY} of 2pi/a, a={A_SI_NM} nm")
print(f"  central valley only: factor {M_T:.2f}; all: {all_valleys:.2f}")
print(f"field {FIELD_MV_CM} MV/cm, permittivity {EPS_R}: "
      f"lowering {lowering*1e3:.1f} meV")
print(f"  if left out of phi: factor {lowering_gain:.3f}")
print(f"  barrier top at {x_top*1e9:.2f} nm from the metal")
print(f"parabolic top (not valid here), scale {tunnel_scale*1e3:.2f} meV: "
      f"factor {tunnel_gain:.4f}")
print(f"drift {DRIFT*1e3:.2f} meV/K, fixed hv = {PHI:.2f} eV:")
print(f"  Y({T_HOT:.0f} K)/Y({T0:.0f} K) = {drift_ratio:.3f}, "
      f"T^2 law gives {(T_HOT/T0)**2:.3f}")
print(f"film {FILM_NM:.0f} nm, mean free path {PATH_NM:.0f} nm: "
      f"factor {transport:.3f}")
print(f"mean excess of emitted electrons {mean_excess*1e3:.1f} meV, "
      f"cone half-angle {cone_angle:.2f} deg")
print(f"density of states, low-T limit: factor {dos_gain:.3f}")
print(f"dark current density = {dark_density*1e-4:.2e} A/cm2")
print(f"dark current, {AREA_UM2:.0f} um2 = {dark_current:.2e} A")
print(f"photocurrent, {POWER_MW} mW absorbed = {photo_current:.2e} A")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (rough typical values, gold on n-type silicon)
barrier phi = 0.80 eV, Fermi energy = 5.5 eV
B = E_F + phi = 6.30 eV, T = 300 K, kT = 25.85 meV
threshold wavelength = 1549.8 nm
FOWLER FUNCTION
F(0) by quadrature = 0.82246703
pi^2/12            = 0.82246703
alternating sum, 100000 terms = 0.82246703
THRESHOLD YIELD PER ABSORBED PHOTON
leading law  = 2.7266e-05
full integral = 2.7084e-05
first correction, predicted = -0.675 %
difference full - law       = -0.668 %
responsivity (law) = 34.08 uA per absorbed W
equivalent T=0 excess pi kT/sqrt6 = 33.16 meV
AT THRESHOLD: T (K), law, full integral, law/T^2 (1/K^2)
200  1.2118e-05  1.2064e-05  3.0295e-10
250  1.8934e-05  1.8829e-05  3.0295e-10
300  2.7266e-05  2.7084e-05  3.0295e-10
350  3.7112e-05  3.6823e-05  3.0295e-10
EXPONENT d lnY/d lnT AT 300 K (full integral)
at threshold = 1.9934
0.1 eV below = 5.842, 0.1 eV above = 0.343
SPECTRUM 300 K: nm, hv (eV), x, F, Y law, Y full, Y at T=0
1310 0.9464 5.665 17.6860 4.956e-04 4.889e-04 4.496e-04
1450 0.8551 2.130 3.7978 1.178e-04 1.168e-04 7.036e-05
1550 0.7999 -0.004 0.8197 2.718e-05 2.700e-05 0.000e+00
1650 0.7514 -1.879 0.1472 5.197e-06 5.165e-06 0.000e+00
NEGLECTED EFFECTS AT THRESHOLD, 300 K (factors on the yield)
sharp-step reflection: factor 0.207
  exponent of T: 2.430 at 300 K, 2.498 at 0.3 K
Si masses 0.19, 0.92; valley at 0.85 of 2pi/a, a=0.543 nm
  central valley only: factor 0.19; all: 2.79
field 0.03 MV/cm, permittivity 11.7: lowering 19.2 meV
  if left out of phi: factor 1.815
  barrier top at 3.20 nm from the metal
parabolic top (not valid here), scale 4.36 meV: factor 1.0285
drift -0.25 meV/K, fixed hv = 0.80 eV:
  Y(350 K)/Y(300 K) = 1.916, T^2 law gives 1.361
film 20 nm, mean free path 40 nm: factor 0.787
mean excess of emitted electrons 56.7 meV, cone half-angle 5.42 deg
density of states, low-T limit: factor 1.073
dark current density = 3.93e-07 A/cm2
dark current, 10 um2 = 3.93e-14 A
photocurrent, 0.1 mW absorbed = 3.41e-09 A
ALL CHECKS PASSED
```
